QUESTION

Can an isotherm slope tell a non-uniform surface from repulsion between the adsorbed molecules?

I am modelling the adsorption of CO on two platinum contact surfaces. For a sputtered foil I assume sites with a fixed, uniform spread of binding energies and no interaction between molecules. For a (111) face I assume identical sites and a mean-field repulsion. Both models give a binding energy that falls as the surface fills. What is dθ/d ln p at half coverage in each case, and in what sense do the two isotherms become the same when the spread or the repulsion is strong?

ANSWER

Let f = W/k_B T, where W is the energy that characterises each model. For the foil model W is the width of the energy distribution, and for the (111) model it is the repulsion at full coverage. At θ = 1/2:

fixed distribution (biographic heterogeneity): dθ/d ln p = tanh(f/4)/f
mean-field repulsion (induced heterogeneity): dθ/d ln p = 1/(f + 4)

Both approach 1/f for f ≫ 4. The derivation also shows what "the same" means: at equal f the coverages converge, but the pressures needed for a given coverage do not. If f is fitted separately in each model, the pressures nearly agree around half coverage too.

1. Premises

- The gas is ideal, with chemical potential μ = μ° + k_B T ln(p/p°), and is in equilibrium with the surface at temperature T.
- A site is empty or holds one intact molecule. θ is the fraction of occupied sites, and the number of sites is large.
- A molecule bound with energy ε > 0 has energy −ε, on the same energy zero as μ°. Its internal partition function q is the same on all sites and at all coverages.

An isolated site has statistical weight 1 when empty and q exp[(μ + ε)/k_B T] when occupied. Inserting μ, the second weight is K(ε) p with

K(ε) = (q/p°) exp[(μ° + ε)/k_B T].

The probability that the site is occupied is therefore K(ε)p/[1 + K(ε)p], the Langmuir isotherm.

2. Fixed uniform distribution

Let ε be spread uniformly over an interval of width W centred on ε_m. Write ε = ε_m + k_B T s, so that s runs uniformly from −f/2 to f/2 with f = W/k_B T. With x = K(ε_m)p, the weight of an occupied site is x eˢ. Averaging over the sites,

θ = (1/f) ∫ x eˢ/(1 + x eˢ) ds, from s = −f/2 to f/2.

The integrand is the derivative of ln(1 + x eˢ) with respect to s, so

θ = (1/f) ln[(1 + x e^(f/2))/(1 + x e^(−f/2))].   (A)

At x = 1 the argument of the logarithm is e^(f/2), because 1 + e^(f/2) = e^(f/2)(1 + e^(−f/2)). Hence θ = 1/2 at x = 1. Since θ rises strictly with x, there is no other half-coverage point.

At fixed temperature d ln p = d ln x. Differentiating (A),

dθ/d ln p = (1/f) [x e^(f/2)/(1 + x e^(f/2)) − x e^(−f/2)/(1 + x e^(−f/2))].

The bracket is the occupation of the strongest sites minus that of the weakest. At x = 1 it becomes

1/(1 + e^(−f/2)) − 1/(1 + e^(f/2)) = (e^(f/2) − 1)/(e^(f/2) + 1) = tanh(f/4),

which gives the slope tanh(f/4)/f.

3. Identical sites with mean-field repulsion

Put n molecules on N sites of binding energy ε₀. In the mean-field model each of the n(n − 1)/2 pairs costs the same energy W/N, wherever the molecules sit:

E_n = −nε₀ + (W/N) n(n − 1)/2.

All arrangements with the same n have equal energy, so the partition function is

Z_n = C(N, n) qⁿ exp(−E_n/k_B T),

where C(N, n) is the binomial coefficient. Adding one molecule changes the energy by −ε₀ + Wn/N and multiplies the binomial coefficient by (N − n)/(n + 1). For large N, with θ = n/N and f = W/k_B T,

Z_(n+1)/Z_n = [(1 − θ)/θ] q exp(ε₀/k_B T) exp(−fθ).

For a large system this ratio equals exp(−μ/k_B T). Setting μ equal to that of the gas and writing K = K(ε₀),

K p = [θ/(1 − θ)] exp(fθ).   (B)

Take the logarithm and differentiate:

d ln p/dθ = 1/θ + 1/(1 − θ) + f = 1/[θ(1 − θ)] + f.

At θ = 1/2 this is 4 + f, so the slope is 1/(f + 4). The 4 comes from the configurational entropy and the f from the repulsion.

4. Comparing the slopes

For f → 0 both slopes tend to 1/4, the Langmuir value. For f > 0 the fixed distribution gives the steeper isotherm at equal f. To see this, set z = f/4. The claim tanh z > z/(1 + z) is equivalent to

(1 + z)(e^(2z) − 1) − z(e^(2z) + 1) > 0.

The left side equals e^(2z) − 1 − 2z, which is positive for z > 0.

The ratio of the induced slope to the fixed one is

r = f/[(f + 4) tanh(f/4)].

As f → ∞, tanh(f/4) tends to 1 exponentially, so r → 1 and f(1 − r) → 4. The relative difference between the slopes thus vanishes as 4/f.

5. Comparing the whole isotherms

Let p½ be the pressure at half coverage on the surface concerned, and use P = p/p½. This removes the unknown constants K.

For the fixed distribution P = x. Solving (A) for x gives

x = (e^(fθ) − 1)/(e^(f/2) − e^(fθ − f/2)).

Multiplying numerator and denominator by e^(−fθ/2),

P_fixed = sinh(fθ/2)/sinh[f(1 − θ)/2].   (C)

For the repulsive model K p½ = e^(f/2) from (B), so

ln P_induced = f(θ − 1/2) + ln[θ/(1 − θ)].   (D)

Now hold θ fixed between 0 and 1 and let f grow. Writing the hyperbolic sines in (C) as exponentials,

ln P_fixed = f(θ − 1/2) + ln(1 − e^(−fθ)) − ln(1 − e^(−f(1−θ))),

and the last two terms vanish. Two conclusions follow at equal f.

(i) At a given coverage, ln P_induced − ln P_fixed tends to ln[θ/(1 − θ)]. Away from θ = 1/2 this is not zero, however large f is.

(ii) At a given pressure the coverages converge. Set ln P = f t with 0 < t < 1/2. Equation (D) reads θ = 1/2 + t − (1/f) ln[θ/(1 − θ)]. The solution lies between 1/2 and 1/2 + t, so the logarithm stays bounded and θ → 1/2 + t. Equation (A) has the same limit. Negative t follows by exchanging θ and 1 − θ.

6. When f is fitted

Suppose f is not known independently but is obtained from the slope at half coverage. A fixed distribution of width f_b and a repulsion f_i have equal slopes there if

f_i = f_b coth(f_b/4) − 4.   (E)

Since tanh z < z for z > 0, this f_i is positive. Every f_b > 0 therefore has a repulsive counterpart with the same slope, and the slope at half coverage alone cannot identify the mechanism.

From (E), f_i − f_b + 4 = 2f_b/(e^(f_b/2) − 1), which vanishes for large f_b. With u = θ − 1/2, the gap in ln P at fixed coverage then tends to

ln[(1 + 2u)/(1 − 2u)] − 4u = 16u³/3 + higher odd powers of u.

The linear term has cancelled and there is no quadratic one. In this sense the fitted isotherms become hard to distinguish at medium coverage.

Near saturation the difference survives. As θ → 1, (C) tends to 2 sinh(f_b/2)/[f_b(1 − θ)], and (D) gives P_induced → e^(f_i/2)/(1 − θ). Their ratio is

P_induced/P_fixed → f_b e^(f_i/2)/[2 sinh(f_b/2)].   (F)

7. Numerical illustration: CO on the two model platinum surfaces

Take T = 500 K and an assumed spread of binding energies of 0.5 eV on the sputtered foil. These numbers describe the model, not measured platinum surfaces. Then f_b = 11.6, and the foil has the half-coverage slope

tanh(f_b/4)/f_b = 0.0857.

First give the (111) face a repulsion of the same 0.5 eV. Its slope is 1/(f_b + 4) = 0.0641, which is 0.748 times that of the foil. To go from half coverage to θ = 0.7, the pressure must rise by a factor of 10.5 on the foil and 23.8 on the (111) face. With equal f the two are easy to tell apart in pressure.

Now choose the repulsion so that the slopes agree. Equation (E) gives f_i = 7.67, a repulsion of 0.331 eV at full coverage. At θ = 0.7 the pressure ratios P are now 10.5 on the foil and 10.8 on the (111) face, a difference of 3.1 percent. Towards saturation, (F) gives a ratio of 1.63 between them.

So in this example the same half-coverage slope can be read as a fixed spread of 0.5 eV or as a repulsion of 0.331 eV. Pressures measured near half coverage barely separate the two readings, while those near saturation separate them more clearly.